# How an ideal gate removes the small-q divergence of channel impurities

## Two wave numbers, two answers

Take a singly charged impurity in the channel of a gated AlGaN/GaN transistor, with the gate 20 nm above it and a permittivity of 9. The magnitude of the electron–impurity energy, resolved by in-plane wave number $q$, is as follows.

| $q$ (nm$^{-1}$) | no gate (eV nm²) | gate (eV nm²) |
|---|---|---|
| 0.005 | 201 | 36.4 |
| 0.02 | 50.3 | 27.7 |
| 0.05 | 20.1 | 17.4 |
| 0.1 | 10.05 | 9.87 |
| 1.585 | 0.634 | 0.634 |

At the smallest wave number the gate removes more than four fifths of the energy. At the largest, which is the momentum transfer for backscattering in a channel with $10^{13}$ electrons per cm², it removes nothing visible. The left column grows without bound as $q\to0$, while the right column approaches 40.2 eV nm². Both columns are bare energies: the mobile electrons have not yet responded.

## Simplest case: one charge, no gate

Gaussian units are used. A static charge $Ze$ sits at the origin of a uniform medium of permittivity $\kappa$. The channel is the plane $z=0$, and $\mathbf r$ is the position in that plane. Poisson's equation is

$$\kappa\nabla^2\phi=-4\pi Ze\,\delta(\mathbf r)\,\delta(z).$$

Define $\phi(q,z)=\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}\phi(\mathbf r,z)$ with $q>0$. Each in-plane derivative becomes a factor $i\mathbf q$, and $\delta(\mathbf r)$ becomes 1, so

$$\phi''-q^2\phi=-\frac{4\pi Ze}{\kappa}\,\delta(z),$$

where primes are $z$ derivatives. Away from $z=0$ the solutions are $e^{\pm qz}$. Decay on both sides and continuity at the plane leave $\phi=Ae^{-q|z|}$. Integrating the equation across $z=0$ fixes the jump in slope:

$$\phi'(0^+)-\phi'(0^-)=-qA-qA=-\frac{4\pi Ze}{\kappa}.$$

Hence $A=2\pi Ze/(\kappa q)$ and

$$\phi(q,z)=\frac{2\pi Ze}{\kappa q}\,e^{-q|z|}.\qquad(1)$$

In the plane this is $2\pi Ze/(\kappa q)$, which diverges as $q\to0$. The reason is visible in space. The $q\to0$ transform is the area integral of the potential, and integrating $Ze/(\kappa r)$ over a disc of radius $R$ gives $2\pi ZeR/\kappa$, which grows with the disc.

## Adding the gate

Let a flat, infinite, perfect conductor fill $z\ge d$, with the medium filling $z<d$. The gate voltage is held fixed, so the potential added by the impurity vanishes on the gate:

$$\phi(\mathbf r,d)=0.$$

Put a fictitious charge $-Ze$ at $z=2d$, directly above the impurity. Every point of the gate surface is equally far from the two charges, so their potentials cancel there. The fictitious charge lies outside $z<d$ and adds no source in the medium. The pair therefore satisfies Poisson's equation, the gate condition and decay at infinity.

No other potential does. The difference of two solutions would be harmonic in $z<d$, zero on the gate and zero at infinity. A harmonic function has no maximum or minimum inside its region unless it is constant, so the difference is zero throughout.

In the channel the distance to the image is $\sqrt{r^2+4d^2}$, and

$$\phi(r)=\frac{Ze}{\kappa}\left[\frac1r-\frac1{\sqrt{r^2+4d^2}}\right].\qquad(2)$$

For the transform, apply (1) to each charge. A point with $z<d$ lies at vertical distance $|z|$ from the impurity and $2d-z$ from the image, so

$$\phi(q,z)=\frac{2\pi Ze}{\kappa q}\left[e^{-q|z|}-e^{-q(2d-z)}\right].\qquad(3)$$

Setting $z=0$ gives

$$\boxed{\phi(q)=\frac{2\pi Ze}{\kappa q}\,F(q),\qquad F(q)=1-e^{-2qd}.}\qquad(4)$$

The exponent contains $2d$ because the image is twice as far away as the gate.

### Both ends of the wave-number range

For $qd\gg1$, $F\to1$: a disturbance of short wavelength dies out before it reaches the gate and returns. For $qd\ll1$, expand $F=2qd-2q^2d^2+\dots$ to obtain

$$\phi(q)=\frac{4\pi Zed}{\kappa}\,(1-qd+\dots).\qquad(5)$$

The factor $q$ in $F$ cancels the $1/q$. The area integral of (2) must give the same limit, and it does:

$$2\pi\int_0^\infty\!\left[1-\frac r{\sqrt{r^2+4d^2}}\right]dr=2\pi\left[r-\sqrt{r^2+4d^2}\right]_0^\infty=4\pi d.$$

The upper end contributes zero because $r-\sqrt{r^2+4d^2}\approx-2d^2/r$. The integral converges because the potential now falls faster. For $r\gg2d$,

$$\frac1{\sqrt{r^2+4d^2}}\approx\frac1r-\frac{2d^2}{r^3},\qquad \phi(r)\approx\frac{2Zed^2}{\kappa r^3}.$$

### Numbers

With $e^2=1.440$ eV nm, $e^2/\kappa=0.160$ eV nm. The limiting energy for $Z=1$ is

$$\frac{4\pi e^2d}{\kappa}=4\pi(0.160)(20)=40.2\ \text{eV nm}^2=6.44\times10^{-25}\ \text{erg cm}^2.$$

At $q=0.05$ nm$^{-1}$, $2qd=2$ and $F=1-e^{-2}=0.865$, which turns 20.1 into 17.4 eV nm². The factor is one half when $e^{-2qd}=1/2$, that is at $q=\ln2/(2d)=0.0173$ nm$^{-1}$.

In space, the energy magnitude 10 nm from the impurity falls from 16.0 to 12.1 meV. At 40 nm, where $r=2d$, the factor is $1-1/\sqrt2=0.293$ and 4.00 meV becomes 1.17 meV. At 100 nm, 1.60 meV becomes 0.114 meV. The $r^{-3}$ tail would give 0.128 meV there, so it is already a fair guide.

## Where the screening charge sits

The image stands for real charge on the gate surface. The normal pointing out of the metal is $-z$, so the field along it is $+\partial\phi/\partial z$. Gauss's law then gives $4\pi\sigma=\kappa\,\partial\phi/\partial z$ at $z=d$. The impurity and the image contribute equal slopes, $-Zed/[\kappa(r^2+d^2)^{3/2}]$ each, and

$$\sigma(r)=-\frac{Ze\,d}{2\pi(r^2+d^2)^{3/2}}.$$

Its integral is $-Ze\,d\int_0^\infty r\,dr\,(r^2+d^2)^{-3/2}=-Ze$. Seen from far away, the impurity and its gate charge are neutral together.

A real gate has a finite length. To see how much of this charge needs a long gate, integrate along the gate width $y$. Since $\int_{-\infty}^{\infty}dy\,(a^2+y^2)^{-3/2}=2/a^2$, with $a^2=x^2+d^2$, the charge per unit $x$ is $-Ze\,d/[\pi(x^2+d^2)]$. The fraction beyond $|x|=W$ is

$$1-\frac2\pi\arctan\frac Wd.$$

For a 150 nm gate with the impurity under its centre, $W=75$ nm and the fraction is 17%. This measures how much of the infinite-gate charge has no metal to sit on; it is not the relative error of the potential. The first row of the opening table has $1/q=200$ nm, longer than such a gate, and so belongs to the infinite-gate model alone.

## What the factor does to scattering

An electron of wave number $k$ scatters elastically through an angle $\theta$, with

$$q=2k\sin(\theta/2),\qquad 1-\cos\theta=2\sin^2(\theta/2)=\frac{q^2}{2k^2}.$$

Let there be $n_i$ uncorrelated impurities per unit area in the channel plane. In lowest Born order the golden rule gives the total rate

$$\frac1{\tau}=\frac{2\pi n_i}\hbar\int\!\frac{d^2k'}{(2\pi)^2}|U(q)|^2\delta(E_k-E_{k'})=\frac{n_im}{\pi\hbar^3}\int_0^\pi\! d\theta\,|U(q)|^2,$$

because $k'dk'=(m/\hbar^2)dE'$ and the two halves of the circle are equal. Here $|U|=e|\phi|$. The transport rate, which enters the mobility, has the extra weight $1-\cos\theta$. With common factors dropped, the bare potential leads to

$$I_{\rm tot}=\int_0^\pi\! d\theta\,\frac{F^2}{q^2},\qquad I_{\rm tr}=\int_0^\pi\! d\theta\,(1-\cos\theta)\frac{F^2}{q^2}=\frac1{2k^2}\int_0^\pi\! d\theta\,F^2.$$

**No gate, $F=1$.** The transport integral is $\pi/(2k^2)$, finite. Near $\theta=0$ the total integrand is $1/(k^2\theta^2)$, so $I_{\rm tot}$ diverges as the inverse of the smallest angle kept. The divergence affects the total rate and not the transport rate.

**With the gate, $kd\gg1$.** Small angles dominate $I_{\rm tot}$, so put $\theta\approx q/k$, extend the range to infinity and set $x=2qd$:

$$I_{\rm tot}\approx\frac{2d}k\int_0^\infty\frac{(1-e^{-x})^2}{x^2}\,dx.$$

Integrate by parts. The boundary term $-(1-e^{-x})^2/x$ vanishes at both ends, which leaves

$$2\int_0^\infty\frac{e^{-x}-e^{-2x}}x\,dx=2\int_1^2\!ds\int_0^\infty\! e^{-sx}dx=2\int_1^2\frac{ds}s=2\ln2 .$$

Therefore $I_{\rm tot}\approx4d\ln2/k$: finite, and proportional to the gate distance. For the transport integral, write $F^2=1-(2e^{-2qd}-e^{-4qd})$ and again use $q\approx k\theta$ in the small correction, whose integral is $1/(kd)-1/(4kd)=3/(4kd)$. Thus

$$I_{\rm tr}\approx\frac\pi{2k^2}\left[1-\frac3{4\pi kd}\right].\qquad(6)$$

For $n=10^{13}$ cm$^{-2}=0.1$ nm$^{-2}$ and two spin states, $k_F=\sqrt{2\pi n}=0.793$ nm$^{-1}$ and $k_Fd=15.9$. Equation (6) gives a reduction of $3/(4\pi\times15.9)=1.5\%$. With the gate present, the bare total rate is 28 times the bare transport rate. The half-factor wave number corresponds to a deflection of only $1.25^\circ$, and such deflections barely slow a current.

These are Born results. The parameter $e^2/(\kappa\hbar v_F)$, with $v_F=\hbar k_F/m$ and $m=0.2$ electron masses, is 0.53. It is not small, and the Born ratios are only indicative. Summing partial waves for the same bare potential leaves the total rate about 26 times the transport rate. The gate's reduction of the transport rate, however, becomes about 5% for a repulsive impurity and less than 1% for an attractive one. Lowest Born order depends on $|U|^2$ and cannot see this difference in sign.

## The channel electrons respond too

A positive $\phi$ lowers the electron energy by $e\phi$. At fixed electrochemical potential the local chemical potential $\mu$ rises by $e\phi$, and the density rises by $(\partial n/\partial\mu)e\phi$. For a slowly varying, weak potential the added charge density in the plane is $-e^2(\partial n/\partial\mu)\phi$. It is subject to the same gate as the impurity, so (4) applies to the sum:

$$\phi=\frac{2\pi F}{\kappa q}\left[Ze-e^2\frac{\partial n}{\partial\mu}\phi\right].$$

Collect the terms in $\phi$ and multiply by $q/F$:

$$\phi(q)=\frac{2\pi Ze}{\kappa}\,\frac1{q/F+q_s},\qquad q_s=\frac{2\pi e^2}\kappa\frac{\partial n}{\partial\mu}.\qquad(7)$$

For one parabolic subband the density of states is $D_0=m/(\pi\hbar^2)$, and integrating the Fermi function gives $n=D_0k_BT\ln(1+e^{\mu/k_BT})$. Differentiation yields $D_0/(1+e^{-\mu/k_BT})$. Since $1+e^{\mu/k_BT}=e^{n/D_0k_BT}$,

$$\frac{\partial n}{\partial\mu}=D_0\left[1-e^{-n/(D_0k_BT)}\right].$$

As $q\to0$, $q/F\to1/(2d)$. The denominator in (7) becomes $q_s+1/(2d)$ with a gate and $q_s$ without one. Either the gate or the electrons alone would remove the divergence, and the larger of $q_s$ and $1/(2d)=0.025$ nm$^{-1}$ does most of the work.

**Dense channel, 300 K.** Here $n/D_0=120$ meV against $k_BT=25.9$ meV, and $q_s=0.832$ nm$^{-1}$. The $q\to0$ energy is 1.21 eV nm² without the gate and 1.17 with it.

**Near pinch-off.** At $n=10^{11}$ cm$^{-2}$ the bracket is small and $q_s=0.038$ nm$^{-1}$, comparable with $1/(2d)$. The same limit falls from 26.5 to 16.0 eV nm² when the gate is added.

The table gives gated rates divided by ungated rates, both in lowest Born order, found by numerical quadrature over angle. Electron density, impurity density and $k$ are held fixed in each comparison. The screened entries use (7) at every angle, although its electron response was derived for slowly varying potentials, so they are approximate. The dense case uses $k_F$; the thin case uses the thermal value $k=\sqrt{2mk_BT}/\hbar=0.368$ nm$^{-1}$.

| rate | dense | thin |
|---|---|---|
| bare transport | 0.985 | 0.968 |
| screened transport | 1.000 | 0.996 |
| screened total | 0.997 | 0.741 |

Screening weakens the gate's effect on transport. For the bare potential, $(1-\cos\theta)|U|^2$ without a gate is independent of angle. With screening it is proportional to $q^2/(q+q_s)^2$, which vanishes at the small $q$ where the gate acts. The thin channel's total rate has no such weight and drops by 26%.

The thin-channel values are estimates. At the thermal wave number the Born parameter $me^2/(\kappa\hbar^2k)$ is 1.14, so the lowest order is itself unreliable: partial waves for the bare potential at this $k$ give a transport ratio of 0.84 for a repulsive impurity and 0.965 for an attractive one, against the Born value 0.968. The mean electron spacing, $n^{-1/2}=32$ nm, is as large as the screening length $1/q_s=26$ nm, so a smooth linear response is doubtful there. Zero thickness is doubtful too. If the electrons are confined only by a uniform field $4\pi en/\kappa$, which is 2 mV/nm here, the two lowest levels are 16 meV apart, less than $k_BT$, and the mean depth averaged over the levels occupied at 300 K is about 15 nm (7 nm for the lowest level, which holds about 40% of the electrons). Other fields in the device can hold them closer, but even an exponential layer of mean depth 5 nm, responding with a fixed profile, lowers the screened total ratio from 0.741 to about 0.62 and the screened transport ratio from 0.996 to about 0.97 for an impurity at the interface.

## Relaxing the ideal model

Each change below is made alone, and its size is relative to (4) at $q=0.05$ nm$^{-1}$.

**Different barrier.** Let the permittivity be $\kappa_c$ below the channel plane and $\kappa_b$ between it and the gate. Then $\phi=Ae^{qz}$ below and $A\sinh[q(d-z)]/\sinh(qd)$ above. The jump condition $\kappa_b\phi'(0^+)-\kappa_c\phi'(0^-)=-4\pi Ze$ gives

$$\phi(q)=\frac{4\pi Ze}{q[\kappa_c+\kappa_b\coth(qd)]}.$$

For equal permittivities, $1+\coth(qd)=2/F$ restores (4). As $q\to0$ the limit is $4\pi Zed/\kappa_b$, set by the barrier alone. Taking $\kappa_b=8.8$ changes the potential by $+1.3\%$.

**Anisotropic permittivity.** With $\kappa_z$ vertically and $\kappa_p$ in the plane, $\kappa_z\phi''-\kappa_pq^2\phi=-4\pi Ze\,\delta(z)$. This is the old problem with $\kappa\to\kappa_z$ and $q\to q\sqrt{\kappa_p/\kappa_z}$. For $\kappa_z=10$ and $\kappa_p=9$ the change is $-6.7\%$.

**Field penetration into the metal.** Let the potential in the metal obey $\phi''=K^2\phi$, with $K^2=q^2+\lambda^{-2}$, screening length $\lambda$ and background permittivity 1. It decays as $e^{-K(z-d)}$, so $\kappa\phi'(d^-)=-K\phi(d)$. Below the gate, replace the image term in (3) by $\rho$ times itself. The condition becomes $\kappa q(1+\rho)=K(1-\rho)$, and

$$F\to1-\rho e^{-2qd},\qquad\rho=\frac{K-\kappa q}{K+\kappa q}.$$

At small $q$, $\rho\approx1-2\kappa q\lambda$ and $F\approx2q(d+\kappa\lambda)$. The limit stays finite, with the gate apparently farther away. For $\lambda=0.05$ nm the shift is 0.45 nm and the change is $+0.7\%$.

**Finite channel thickness.** Keep the impurity at the interface, but spread the electrons below it with density $b^3s^2e^{-bs}/2$ at depth $s$. Setting $z=-s$ in (3) gives $e^{-qs}F$ in place of $F$. The gate factor is untouched, and the average over depth is

$$\frac{b^3}2\int_0^\infty s^2e^{-(b+q)s}ds=\left(\frac b{b+q}\right)^3.$$

A mean depth $3/b=2.5$ nm means $b=1.2$ nm$^{-1}$ and a change of $-11.5\%$. At $q=2k_F$ the factor is only 0.08, so thickness strongly weakens backscattering from an impurity at the interface. For an impurity at the mean electron depth the factor would be 0.31. For the impurity at the interface, thickness also raises the gate's share in bare transport. The squared factor has $\int_0^\infty[b/(b+q)]^6dq=b/5=0.24$ nm$^{-1}$, and the gate removes about $3/(4d)=0.0375$ nm$^{-1}$ of that. The thickness factor also trims the removed part a little, so the reduction is about 13%, not 1.5%. The ratios tabulated above belong to the zero-thickness model.

## Beside a real transistor

The distance, mass, permittivities, dense-channel density and electron depth are rough values typical of AlGaN/GaN devices; $10^{11}$ cm$^{-2}$ represents a channel close to pinch-off. Of the four corrections above, electron depth is the largest at $q=0.05$ nm$^{-1}$, where it lowers the bare potential by about a tenth, and at $2k_F$, where it lowers it by a factor of about twelve for an impurity at the interface. At small $q$ the order changes: at 0.005 nm$^{-1}$ the anisotropic permittivity lowers the potential by 9.6% and the depth by only 1.2%. Real devices also have ungated access regions, where (4) does not apply. The rates here describe charged impurities in the channel plane alone. At room temperature phonons also scatter the electrons strongly, so a change in the impurity rate is not an equal change in measured mobility.

Numbers in the example were calculated in double precision.
